# Tunnelling electroresistance of a ferroelectric junction with unequal electrode screening

## The question

Metal 1 fills $x<0$, a ferroelectric fills $0<x<d$, and metal 2 fills $x>d$. The ferroelectric has a rigid polarisation $sP$ along $x$, with $P>0$ independent of $d$; $s=+1$ points towards metal 2 and $s=-1$ towards metal 1. Metal $i$ has Thomas–Fermi screening length $\lambda_i$ and background permittivity $\varepsilon_i$. The ferroelectric has background permittivity $\varepsilon_b$, which excludes the response already counted in $P$. Write

$$l_i=\lambda_i/\varepsilon_i,\qquad L=\varepsilon_b(l_1+l_2),\qquad c=\sqrt{2m}/\hbar .$$

The metals are short-circuited. Electron energies are measured from the common Fermi level. Without polarisation the barrier is flat, of height $\Phi_0$, and there is no built-in field. The electron mass is $m$ everywhere, and the tunnelling band of each metal has its bottom at $-E_F$. The $\lambda_i$ are independent effective parameters, not calculated from this band, which alone would give 0.085 nm for the numbers below with $\varepsilon_i=2$. Tunnelling is coherent and elastic, conserves transverse momentum, and is considered at zero temperature and vanishing bias. Define

$$R=G(-)/G(+),\qquad \mathrm{TER}=R-1 ,$$

where $G(s)$ is the conductance in state $s$.

For numbers take $P=0.10\ \mathrm{C/m^2}$, $\lambda_1=0.10$ nm, $\lambda_2=0.05$ nm, $\varepsilon_1=\varepsilon_2=2$, $\varepsilon_b=10$, $\Phi_0=1$ eV, $E_F=5$ eV and, until part (e), $d=3$ nm. These are round model parameters.

## (a) Find the barrier in each state and the change of its mean on reversal.

**Answer.** A potential $\varphi$ changes the electron density at fixed Fermi level in proportion to $\varphi$. In linear Thomas–Fermi screening the charge density is therefore $\rho=-\varepsilon_0\varepsilon_i\varphi/\lambda_i^2$, and Poisson's equation becomes $\varphi''=\varphi/\lambda_i^2$. With $\varphi=0$ deep in both metals,

$$\varphi=\varphi_1e^{x/\lambda_1}\ (x<0),\qquad \varphi=\varphi_2e^{-(x-d)/\lambda_2}\ (x>d).$$

Let metal 1 carry screening charge $s\sigma$ per area and metal 2 carry $-s\sigma$. Integrating $\rho$ over metal 1 gives $s\sigma=-\varepsilon_0\varepsilon_1\varphi_1/\lambda_1$, and similarly for metal 2, so

$$\varphi_1=-s\sigma l_1/\varepsilon_0,\qquad \varphi_2=+s\sigma l_2/\varepsilon_0 .$$

By Gauss's law the displacement in the ferroelectric is $s\sigma=\varepsilon_0\varepsilon_bE+sP$. The field is

$$E=-\frac{\varphi_2-\varphi_1}{d}=-\frac{s\sigma(l_1+l_2)}{\varepsilon_0d}.$$

Substitution gives $\sigma=P-\sigma L/d$, hence

$$\sigma=\frac{Pd}{d+L}.$$

The electron energy is $\Phi_0-e\varphi$. The barrier runs linearly between

$$U_1=\Phi_0+s\frac{e\sigma l_1}{\varepsilon_0},\qquad U_2=\Phi_0-s\frac{e\sigma l_2}{\varepsilon_0}.$$

Its mean is $\bar U(s)=(U_1+U_2)/2=\Phi_0+s\,e\sigma(l_1-l_2)/(2\varepsilon_0)$, so

$$\Delta\Phi=\bar U(+)-\bar U(-)=\frac{e\sigma(l_1-l_2)}{\varepsilon_0}.$$

The mean moves because the worse-screening metal lets its interface potential swing further. What must differ is $\lambda/\varepsilon$, not $\lambda$ alone.

Here $l_1=0.050$ nm, $l_2=0.025$ nm and $L=10\times0.075=0.75$ nm, so $\sigma=0.10\times3/3.75=0.080\ \mathrm{C/m^2}$. The ends $(U_1,U_2)$ are $(1.452,0.774)$ eV for $s=+1$ and $(0.548,1.226)$ eV for $s=-1$. The means are 1.113 and 0.887 eV, and $\Delta\Phi=0.226$ eV. A numerical solution of the screening equation across the whole device gives the same change.

## (b) Find the mean decay constant at normal incidence. Which state decays faster?

**Answer.** At the Fermi level $\kappa(x)=c\sqrt{U(x)}$. Since $U$ is linear, $dx=d\,dU/(U_2-U_1)$, and

$$K=\frac1d\int_0^d\kappa\,dx=\frac{c}{U_2-U_1}\int_{U_1}^{U_2}\sqrt U\,dU=\frac{2c}{3}\,\frac{U_2^{3/2}-U_1^{3/2}}{U_2-U_1}.$$

Cancelling $\sqrt{U_2}-\sqrt{U_1}$ from numerator and denominator,

$$K=\frac{2c}{3}\,\frac{U_1+\sqrt{U_1U_2}+U_2}{\sqrt{U_1}+\sqrt{U_2}} .$$

To compare the states, let $w=e\sigma(l_1+l_2)/(2\varepsilon_0)$ be half the barrier's tilt. Reversal changes the direction of the tilt but not $w$. In both states

$$K=\frac c2\int_{-1}^{1}\sqrt{\bar U+wt}\,dt,\qquad \frac{\partial K}{\partial\bar U}=\frac c4\int_{-1}^{1}\frac{dt}{\sqrt{\bar U+wt}}>0 .$$

Thus $K(+)-K(-)$ has the sign of $\Delta\Phi$, that is, of $l_1-l_2$. The tilt alone produces no difference. The formula for $K$ requires a positive barrier throughout, and the comparison requires equal unperturbed barrier heights; a built-in field would make the two tilts unequal.

Define $g(\sigma)=2[K(+)-K(-)]$. To first order in $\Delta\Phi$, and neglecting $w$ in the derivative,

$$g\simeq2\,\Delta\Phi\,\frac{c}{2\sqrt{\Phi_0}}=\frac{c\,\Delta\Phi}{\sqrt{\Phi_0}} .$$

For the example $K(+)=5.384$ and $K(-)=4.795\ \mathrm{nm^{-1}}$. State $+$ decays faster, and $g\,d=2\times0.5885\times3=3.53$.

## (c) Find the normal-incidence transmission of a thick barrier, including the bent metal bands.

**Answer.** Let $y$ be the depth into metal $i$ and $w_i=U_i-\Phi_0$ its band bending at the interface. With $k=c\sqrt{E_F}$, the wave obeys

$$\psi''=\left(c^2w_ie^{-y/\lambda_i}-k^2\right)\psi .$$

Insert the outgoing form $\psi=e^{iky}\sum_{n\ge0}b_ne^{-ny/\lambda_i}$, $b_0=1$. Since $(ik-n/\lambda_i)^2+k^2=n^2/\lambda_i^2-2ikn/\lambda_i$, equating coefficients gives

$$\left(\frac{n^2}{\lambda_i^2}-\frac{2ikn}{\lambda_i}\right)b_n=c^2w_ib_{n-1},\qquad
q_i\equiv\frac{\psi'}{\psi}\bigg|_{y=0}=\frac{\sum_n(ik-n/\lambda_i)b_n}{\sum_nb_n}.$$

Let $\kappa_i=c\sqrt{U_i}$. At $x=d$ a decaying wave of amplitude $a_2$ produces a reflected wave $ra_2$ that decays back towards metal 1. Matching gives $\kappa_2(r-1)/(r+1)=q_2$, so $1+r=2\kappa_2/(\kappa_2-q_2)$. In units of $\hbar/m$ the transmitted flux is

$$\operatorname{Im}q_2\,|1+r|^2|a_2|^2=\kappa_2A_2|a_2|^2,\qquad A_i=\frac{4\kappa_i\operatorname{Im}q_i}{|\kappa_i-q_i|^2}.$$

The WKB wave across the barrier gives $|a_2|^2=(\kappa_1/\kappa_2)e^{-2Kd}|a_1|^2$, where $a_1$ is the decaying amplitude at $x=0$.

In metal 1 write $\psi=\alpha f^*+\beta f$, where $f$ travels away from the barrier and $f'=-q_1f$ at $x=0$. For a thick barrier the wave returning from $x=d$ is negligible there, so $\psi=a_1$ and $\psi'=-\kappa_1a_1$. Evaluating $\psi f'-\psi'f$ in both ways,

$$-2i\alpha\operatorname{Im}q_1\,|f|^2=a_1f(\kappa_1-q_1).$$

The incident flux is then

$$|\alpha|^2\operatorname{Im}q_1|f|^2=\frac{|a_1|^2|\kappa_1-q_1|^2}{4\operatorname{Im}q_1}=\frac{\kappa_1|a_1|^2}{A_1}.$$

Dividing transmitted by incident flux,

$$T\simeq A_1A_2e^{-2Kd}.$$

The total tilt stays bounded because $\sigma<P$, so the barrier slope falls as $1/d$. The neglected slope terms in the matching are of order $1/d$, and so is the WKB correction to the exponent, an integral of $\kappa'^2/\kappa^3$ over length $d$. The formula therefore becomes accurate for thick barriers.

## (d) Sum over transverse momentum and evaluate TER.

**Answer.** A transverse wave number $k_\parallel$ changes $\kappa$ to $\sqrt{\kappa^2+k_\parallel^2}\simeq\kappa+k_\parallel^2/(2\kappa)$. The exponent $2Kd$ becomes $2Kd+Jk_\parallel^2$, where

$$J=\int_0^d\frac{dx}{\kappa}=\frac{d}{c(U_2-U_1)}\int_{U_1}^{U_2}\frac{dU}{\sqrt U}=\frac{2d}{c(\sqrt{U_1}+\sqrt{U_2})}.$$

Because $J\propto d$, a thick barrier selects small $k_\parallel$, and $A_1A_2$ may be taken at $k_\parallel=0$. With area $\mathcal A$ and the factor 2 for spin,

$$\frac{G}{\mathcal A}=\frac{2e^2}{h}\int\frac{d^2k_\parallel}{(2\pi)^2}T\simeq\frac{2e^2}{h}\,\frac{A_1A_2e^{-2Kd}}{4\pi J},$$

since $\int d^2k_\parallel\,e^{-Jk_\parallel^2}=\pi/J$. Taking the ratio,

$$\ln R\simeq d\,g(\sigma)+p(\sigma),\qquad p=\ln\frac{(A_1A_2)_-}{(A_1A_2)_+}+\ln\frac{J(+)}{J(-)} .$$

For the example $\ln R\simeq3.531-0.328=3.20$. A numerical Schrödinger solution through barrier and screening tails, summed over $k_\parallel$, gives 3.23, hence $R=25.2$ and $\mathrm{TER}=24.2$. The formula's $R$ is about 2% below that value. The resistance–area products are $3.9\times10^{12}$ and $1.5\times10^{11}\ \Omega\,\mu\mathrm m^2$ for $s=+1$ and $s=-1$. Even the conducting state has a very high resistance: a large ratio does not by itself give a readable current.

## (e) How does the ratio depend on thickness? Treat thick barriers, then the limit $d\ll L$.

**Answer.** For $d\gg L$, $\sigma=P(1-L/d+\cdots)$. Expanding $g$ about $\sigma=P$,

$$d\,g(\sigma)=d\,g(P)-LPg'(P)+O(1/d),\qquad p(\sigma)=p(P)+O(1/d).$$

Therefore

$$R\to C\,e^{g(P)d},\qquad \ln C=-LPg'(P)+p(P).$$

The growth is exponential asymptotically when $l_1>l_2$, and TER follows it because $R\gg1$. If $l_1<l_2$, the conducting state is $s=+1$ and $1/R$ grows instead. The bounded measure $(R-1)/(R+1)$ tends to $+1$ for $l_1>l_2$ and to $-1$ for $l_1<l_2$; it does not grow exponentially.

Here $g(P)=1.487\ \mathrm{nm^{-1}}$, one decade per 1.55 nm. The small-shift estimate, with saturated $\Delta\Phi=0.282$ eV, is $5.123\times0.2824=1.447\ \mathrm{nm^{-1}}$, 3% below $g(P)$. The constant is $\ln C=-1.183-0.446=-1.63$, or $C=0.20$; extrapolating the full calculation from 10, 20 and 40 nm also gives $-1.63$.

At ordinary thicknesses the full zero-temperature calculation gives:

| $d$ (nm) | $\ln R$ | $R$ |
|---:|---:|---:|
| 2 | 1.87 | 6.5 |
| 4 | 4.64 | 103 |
| 6 | 7.52 | 1843 |

From 5 to 6 nm its slope is $1.449\ \mathrm{nm^{-1}}$, below the limit. The formula of part (d) gives $7.5028-6.0514=1.451\ \mathrm{nm^{-1}}$ over the same interval. In that formula the departure from a straight line comes from $\sigma(d)$, so incomplete screening accounts for most of the shortfall. From 20 to 40 nm the full slope is $1.485\ \mathrm{nm^{-1}}$.

For $d\ll L$, $\sigma\simeq Pd/L$. The small-shift result then makes the exponent quadratic:

$$d\,g\simeq\frac{c\,eP(l_1-l_2)}{\varepsilon_0\sqrt{\Phi_0}\,L}\,d^2 .$$

This can describe tunnelling only if $Kd\gg1$ as well, which needs a larger $L$ than in the example. Neglecting the tilt also requires $w\simeq ePd/(2\varepsilon_0\varepsilon_b)\ll\Phi_0$, a condition that a larger $L$ relaxes only if it comes from a larger $\varepsilon_b$. The depolarising field also has its largest magnitude, $P/(\varepsilon_0\varepsilon_b)$, as $d/L\to0$, so a rigid $P$ is least secure there.

## (f) Set $\varepsilon_2=1$, leaving the other data unchanged. What remains of the effect, and what limits the exponential law in a real junction?

**Answer.** Now $l_1=l_2=0.05$ nm although $\lambda_1\ne\lambda_2$. Reversal exchanges $U_1$ and $U_2$, leaving $K$ and $J$ unchanged. Thus $g=0$, and only the bounded ratio of interface factors survives at large $d$. The full calculation gives $\ln R=-0.028$ at 10 nm and $-0.029$ at 20 nm. For the original junction the values are 13.4 and 28.2. This control separates the exponential effect of the mean barrier from the interface effect of unequal $\lambda_i$.

The formulas used here for the rate and the constant assume $U_1,U_2>0$ and band bending small compared with $E_F$; at 3 nm the largest bending is 0.45 eV against 5 eV. The exponential law also needs $P$ to remain switchable and independent of $d$. This is demanding: the depolarising field in the example is 0.23 V/nm (2.3 MV/cm) at 3 nm, above the coercive field of many ferroelectrics. Finally, direct tunnelling must carry the current. A parallel channel that decays more slowly with $d$ than direct tunnelling in both states eventually dominates both, and $R$ then approaches that channel's own ratio. Thermally excited electrons form such a channel. In the example at 300 K they carry most of the current in both states from about 5 nm. Up to 20 nm they do so chiefly by tunnelling through the thin upper part of the tilted barrier; the share passing over the top grows with $d$ and is about a fifth at 20 nm. The zero-temperature values at 5 nm and above therefore do not describe room temperature, and at 4 nm $R$ is already about 20% higher at 300 K than at zero temperature. The thick-barrier values establish the limit of this model, not the performance of a device 20 nm thick. Further values are in the numerical output below.

## Values computed for the example and the checks

```
P = 0.10 C/m^2, barrier = 1.0 eV, E_F = 5.0 eV
lambda1, lambda2 = 0.10, 0.05 nm
eps1, eps2, eps_b = 2, 2, 10
l1, l2 = 0.050, 0.025 nm; L = 0.750 nm
c = sqrt(2m)/hbar = 5.1232 nm^-1 eV^-1/2
detailed case d = 3.0 nm
sigma = 0.0800 C/m^2, sigma/P = 0.8000
depolarising field = 0.2259 V/nm
s=+1: U1, U2, mean = 1.4518, 0.7741, 1.1129 eV
s=+1: K = 5.3835 nm^-1, J = 0.5618 nm^2
s=-1: U1, U2, mean = 0.5482, 1.2259, 0.8871 eV
s=-1: K = 4.7950 nm^-1, J = 0.6339 nm^2
mean-barrier change: formula 0.2259 eV
mean-barrier change: Poisson 0.2259 eV
s=+1: resistance-area product = 3.891e+12 ohm um^2
s=-1: resistance-area product = 1.544e+11 ohm um^2
R = 25.20, TER = 24.20 (full)
exponent part g(sigma)*d = 3.5309
log prefactor ratio = -0.3284
d (nm), ln R full, ln R formula, R full:
  2  1.8714  1.8418  6.498
  3  3.2269  3.2024  25.2
  4  4.6352  4.6143  103.1
  5  6.0697  6.0514  432.5
  6  7.5190  7.5028  1843
slope of ln R from 5 to 6 nm = 1.4493 nm^-1
saturated mean-barrier change = 0.2824 eV
limiting rate g: formula 1.4867 nm^-1
slope of ln R from 20 to 40 nm: full 1.4848 nm^-1
small-shift estimate of g = 1.4465 nm^-1
ln C parts: screening -1.1826, prefactor -0.4456
ln C: formula -1.6282, full extrapolated -1.6280
C = 0.1963; thickness per decade = 1.549 nm
control: eps1, eps2 = 2, 1, l1 = l2
control ln R at 10, 20 nm = -0.0275, -0.0286
device ln R at 10, 20 nm = 13.3840, 28.1823
```
